# Threshold roll-off of a short MOSFET from one Laplace mode

A short-channel MOSFET loses threshold voltage because source and drain raise the potential in the middle of the channel. This guide derives the loss by superposition. At each **Predict** prompt, stop and write down your own next step before reading on.

## 1. Premises and conventions

The device is an n-channel MOSFET with a uniformly doped p-type body of acceptor density $N_a$. The potential $\psi$ is measured from the neutral body. Source and body are grounded, the drain is at $V_{ds}\ge 0$, and $V_G=V_{gs}-V_{fb}$ is the gate voltage beyond flat band.

1. **Depletion.** Below threshold the electron charge is dropped, and the charge density in the depleted region is $-qN_a$.
2. **Equivalent layer.** With $r=\varepsilon_s/\varepsilon_{ox}$, the oxide of thickness $t_{ox}$ is replaced by a charge-free layer of semiconductor permittivity and thickness $t=r\,t_{ox}$.
3. **Box.** The depth coordinate $s$ starts at the gate. The interface lies at $s=t$ and the depletion edge at $s=\lambda=W+t$, where $W$ is the depletion depth of a long channel at the same $V_G$. The channel runs from $y=0$ to $y=L$.
4. **Edges.** $\psi=V_G$ at the gate and $\psi=0$ at $s=\lambda$. Along the semiconductor part of the side edges $\psi=V_{bi}$ at the source and $\psi=V_{bi}+V_{ds}$ at the drain. Along the layer part, $\psi$ runs linearly from $V_G$ to the electrode value.
5. **Threshold.** The device is at threshold when the lowest surface potential between source and drain, the barrier top for electrons, equals a fixed value $\psi_T>0$. The depth $W$ at $\psi_s=\psi_T$ is called $W_{dm}$.

Premise 2 keeps the vertical voltage drop. The oxide field is $r$ times the semiconductor field at the interface, so the drop is $r\,t_{ox}$ times the semiconductor field in both pictures. For two-dimensional fields the replacement is a model premise.

## 2. Remove the charge

The equation to solve is

$$\nabla^2\psi=\begin{cases}0,&0<s<t\\ qN_a/\varepsilon_s,&t<s<\lambda.\end{cases}$$

**Predict.** Which known function can you subtract so that the right-hand side vanishes everywhere?

Subtract the long-channel solution $v(s)$. It has the same charge, and both $v$ and $v'$ vanish at the depletion edge. Two integrations give

$$v=\psi_s\left(\frac{\lambda-s}{W}\right)^2\quad(t<s<\lambda),\qquad \psi_s=\frac{qN_aW^2}{2\varepsilon_s}.$$

At the interface the slope is $-2\psi_s/W$. Both sides have the same permittivity, so this slope continues through the charge-free layer:

$$v=\psi_s+\frac{2\psi_s}{W}(t-s)\quad(0<s<t).$$

Setting $s=0$ gives the gate voltage,

$$V_G=\psi_s+\frac{2\psi_s}{W}t=\psi_s+t\sqrt{\frac{2qN_a\psi_s}{\varepsilon_s}}.$$

**Predict.** How many volts of gate swing move the surface potential by one volt? Remember that $W$ moves too.

Differentiate the last form:

$$\frac{dV_G}{d\psi_s}=1+t\sqrt{\frac{qN_a}{2\varepsilon_s\psi_s}}=1+\frac{t}{W}=\frac{\lambda}{W}.$$

At $\psi_s=\psi_T$ this is the body factor

$$m=1+\frac{r\,t_{ox}}{W_{dm}}=\frac{\lambda}{W_{dm}}.$$

The box height at threshold is therefore $\lambda=mW_{dm}$.

## 3. Solve what remains

Write $\psi=v+u$. The charge is carried by $v$, so $\nabla^2u=0$ in the whole box.

**Predict.** What values does $u$ take on the four edges?

At the gate and at the depletion edge $v$ already has the required values, so $u=0$ there. On a side edge with electrode potential $V$, subtraction gives

$$D_V(s)=\begin{cases}(V-\psi_s)\,s/t,&0<s<t\\[2pt] V-\psi_s\left(\dfrac{\lambda-s}{W}\right)^2,&t<s<\lambda.\end{cases}$$

In the layer, both subtracted functions are linear and equal $V_G$ at $s=0$, which is why $V_G$ cancels. The source has $V=V_{bi}$ and the drain has $V=V_{bi}+V_{ds}$.

Separation of variables with zeros at $s=0$ and $s=\lambda$ selects $\sin(n\kappa s)$, with $\kappa=\pi/\lambda$ and $n=1,2,\dots$ Laplace's equation then makes the $y$ factor a combination of hyperbolic sines:

$$u=\sum_{n\ge1}\frac{b_n\sinh n\kappa(L-y)+c_n\sinh n\kappa y}{\sinh n\kappa L}\,\sin n\kappa s .$$

At $y=0$ the sum is the sine series of the source data, and at $y=L$ that of the drain data. Hence

$$b_n=\frac2\lambda\int_0^\lambda D_{V_{bi}}(s)\sin(n\kappa s)\,ds,$$

and $c_n$ is the same integral with $V_{bi}+V_{ds}$.

## 4. Keep the lowest mode

**Predict.** How does mode $n$ scale with $L$ at a fixed distance from mid-channel?

Set $y=L/2+z$ with $z$ fixed. For large $\kappa L$,

$$\frac{\sinh n\kappa(L/2\mp z)}{\sinh n\kappa L}\to e^{-n\kappa L/2}\,e^{\mp n\kappa z}.$$

The coefficients are bounded by twice the largest edge value of $|D_V|$. The modes with $n\ge2$ thus sum, like a geometric series, to a term of order $e^{-\kappa L}$. The first mode is of order $e^{-\kappa L/2}$, so it alone gives the leading order in $e^{-\kappa L/2}$.

Write $b=b_1$, $c=c_1$ and $\theta=\kappa t=\pi t/\lambda$. The coefficient needs two integrals. The part proportional to $V$ is

$$\frac2\lambda\left[\int_0^t\frac st\sin\kappa s\,ds+\int_t^\lambda\sin\kappa s\,ds\right].$$

The first integral is $\frac1\kappa\left(\frac{\sin\theta}{\theta}-\cos\theta\right)$ and the second is $\frac1\kappa(1+\cos\theta)$. With $2/(\lambda\kappa)=2/\pi$, this part equals $\frac2\pi A$, where

$$A=1+\frac{\sin\theta}{\theta}.$$

The part proportional to $-\psi_s$ has the same layer integral. In the semiconductor, substitute $w=\lambda-s$, so that $\sin\kappa s=\sin\kappa w$, and use $\kappa W=\pi-\theta$. Two integrations by parts give

$$\int_0^W\frac{w^2}{W^2}\sin\kappa w\,dw=\frac1\kappa\left[\cos\theta+\frac{2\sin\theta}{\pi-\theta}-\frac{2(1+\cos\theta)}{(\pi-\theta)^2}\right].$$

Adding the layer integral cancels $\cos\theta$ and leaves $\frac2\pi B$, where

$$B=\frac{\sin\theta}{\theta}+\frac{2\sin\theta}{\pi-\theta}-\frac{2(1+\cos\theta)}{(\pi-\theta)^2}.$$

Therefore

$$b=\frac2\pi\left(AV_{bi}-B\psi_s\right),\qquad c=\frac2\pi\left[A(V_{bi}+V_{ds})-B\psi_s\right].$$

**Predict.** What do $A$ and $B$ become for a thin layer, $\theta\to0$?

They become $A\to2$ and $B\to1-4/\pi^2$. To leading order in $\theta$,

$$b=\frac4\pi\left(V_{bi}-a\psi_s\right),\qquad c=\frac4\pi\left(V_{bi}+V_{ds}-a\psi_s\right),\qquad a=\frac12-\frac2{\pi^2}.$$

Numerically, $a$ is 0.297.

## 5. Find the barrier top

At the interface the first mode adds $g(y)\sin\theta$ to the surface potential, with

$$g(y)=\frac{b\sinh\kappa(L-y)+c\sinh\kappa y}{\sinh\kappa L}=Pe^{\kappa y}+Qe^{-\kappa y},$$

$$P=\frac{c-be^{-\kappa L}}{2\sinh\kappa L},\qquad Q=\frac{be^{\kappa L}-c}{2\sinh\kappa L}.$$

Take $b>0$. Since $V_{ds}\ge0$, also $c\ge b$, so $P>0$. The minimum lies inside the channel if $c<b\cosh\kappa L$, because this is the condition $g'(0)<0$, while $c\ge b$ makes $g'(L)>0$. The same condition gives $Q>P>0$.

**Predict.** What is the smallest value of a sum of two positive exponentials whose product is constant?

The two terms have the constant product $PQ$, so their sum is least when they are equal, at $e^{2\kappa y}=Q/P$. The minimum is

$$g_{min}=2\sqrt{PQ}=\frac{\sqrt{2bc\cosh\kappa L-b^2-c^2}}{\sinh\kappa L}.$$

For large $\kappa L$ both hyperbolic functions tend to $\frac12e^{\kappa L}$, and

$$g_{min}\to2\sqrt{bc}\,e^{-\kappa L/2}.$$

In the same limit the minimum sits at

$$y_0=\frac L2-\frac1{2\kappa}\ln\frac cb .$$

Drain bias moves it toward the source by a distance independent of $L$. This is the fixed distance from mid-channel that Section 4 required.

## 6. Turn surface potential into threshold voltage

The barrier top now has the surface potential $\psi_s(V_G)+\Delta\psi$, with

$$\Delta\psi=2\sqrt{bc}\,\sin\theta\,e^{-\pi L/(2\lambda)}.$$

**Predict.** The long device reaches threshold at $\psi_s=\psi_T$. Does the short one need more gate voltage or less, and by what factor does $\Delta\psi$ enter?

It needs less. Threshold requires $\psi_s(V_G)=\psi_T-\Delta\psi$. To first order in $\Delta\psi$, the gate voltage changes by the slope of Section 2 times the change in $\psi_s$:

$$\Delta V_t=-m\,\Delta\psi .$$

To this order, $\Delta\psi$ is evaluated at the long-channel threshold, where $\psi_s=\psi_T$ and $W=W_{dm}$.

For small $\theta$, replace $\sin\theta$ by $\pi t/\lambda$. Since $m=\lambda/W_{dm}$,

$$m\sin\theta\to\frac{\lambda}{W_{dm}}\,\frac{\pi t}{\lambda}=\frac{\pi t}{W_{dm}}=\pi(m-1).$$

The factor $4/\pi$ in $\sqrt{bc}$, the factor 2 from the minimum and this $\pi$ multiply to 8:

$$\Delta V_t=-8\,\frac{r\,t_{ox}}{W_{dm}}\sqrt{(V_{bi}-a\psi_T)(V_{bi}+V_{ds}-a\psi_T)}\;e^{-\pi L/(2\lambda)} .$$

This is the leading order in both $e^{-\pi L/(2\lambda)}$ and $t/\lambda$.

**Predict.** What further step removes $\psi_T$, and which way does it push the answer?

Drop $a\psi_T$ against $V_{bi}$. The result is the Taur–Ning formula for a general permittivity ratio:

$$\boxed{\Delta V_t=-\frac{8r\,t_{ox}}{W_{dm}}\sqrt{V_{bi}(V_{bi}+V_{ds})}\;\exp\!\left(-\frac{\pi L}{2\lambda}\right),\qquad \lambda=W_{dm}+r\,t_{ox}=mW_{dm}}$$

Both factors under the root have grown, so the boxed formula gives a larger roll-off than the preceding line. For $r=3$ the prefactor is $24\,t_{ox}/W_{dm}$ and the box height is $W_{dm}+3t_{ox}$.

## 7. The shortest usable channel

Let $\delta V$ be the largest roll-off that a design accepts.

**Predict.** Does halving $\delta V$ double the minimum length?

It does not, because length enters through an exponential. Solving the boxed formula for $L$ gives

$$L_{min}=\frac{2\lambda}{\pi}\ln\frac{C}{\delta V},\qquad C=8(m-1)\sqrt{V_{bi}(V_{bi}+V_{ds})}.$$

Halving $\delta V$ adds the length $(2\lambda/\pi)\ln2$. The rule

$$L_{min}\approx2\lambda=2mW_{dm}$$

corresponds to a logarithm near $\pi$, that is, to an accepted roll-off near $Ce^{-\pi}$. The rule therefore includes a choice of tolerance.

## 8. Numerical illustration: a germanium channel

The compiled static dielectric constant of Ge is 16.2 (Ioffe Institute, 300 K), and its compiled fundamental gap is 0.66 eV (Wing 2021, 300 K). The rest describes a model transistor with these assumed parameters:

- gate-oxide dielectric constant 3.9 and thickness 1 nm;
- body doping 10¹⁸ cm⁻³;
- body Fermi level 0.05 eV above the valence-band edge;
- source and drain Fermi levels at the conduction-band edge;
- intrinsic level at midgap, and $\psi_T$ equal to twice the distance from the body Fermi level to midgap, divided by $q$.

The drain bias is 0.5 V.

**Predict.** Which number replaces the factor 3?

The permittivity ratio is $r=$ 4.15, which is about 4. The prefactor $8r$ is then 33.2.

With $E_g$ the gap and $\delta_F$ the height of the body Fermi level above the valence-band edge, the potentials are

$$V_{bi}=\frac{E_g-\delta_F}{q},\qquad \psi_T=\frac{E_g-2\delta_F}{q},$$

or 0.610 V and 0.560 V. The depletion depth follows from Section 2:

$$W_{dm}=\sqrt{\frac{2\varepsilon_s\psi_T}{qN_a}}.$$

| Quantity | Value |
|---|---|
| $W_{dm}$ | 31.7 nm |
| Equivalent layer $r\,t_{ox}$ | 4.15 nm |
| Box height $\lambda$ | 35.8 nm |
| Body factor $m$ | 1.13 |
| Channel length $L=2\lambda$ | 71.6 nm |

At this length the three stages of the derivation give:

| Expression | $\Delta V_t$ |
|---|---|
| Boxed formula | −37.3 mV |
| With $a\psi_T$ retained | −29.3 mV |
| $-m\,g_{min}\sin\theta$, with full $A$, $B$ and $g_{min}$ | −26.4 mV |

**Predict.** Which approximation separates the first two rows?

It is the omission of $a\psi_T$. The boxed value is 1.27 times the second one. The third row also keeps the finite layer thickness and the finite channel length within the lowest mode, and the boxed value is 1.42 times that result.

For an accepted roll-off of 40.0 mV, an assumed design tolerance, the boxed formula gives $L_{min}=$ 70.1 nm. This is 1.96 times $\lambda$, so for this model germanium transistor and this tolerance $L_{min}\approx2\lambda=2mW_{dm}$.